# Quartic Landau Theory for Two-State Dipoles at Half the Transition Temperature

## Problem

A crystal contains $N$ identical dipoles of moment $\mu$, each pointing up ($s_i=+1$) or down ($s_i=-1$). Every pair is coupled equally. With $M=\sum_i s_i$ and a uniform field $E$ along the axis, the energy is

$$
H=-\frac{T_0}{2N}M^2-\mu E M .
$$

The algebra is in atomic units with $k_B=1$, so $T$ and $T_0$ are energies. Write $p=M/N$ for the reduced polarization, $|p|\le 1$, and $t=T/T_0$. The sample is a single uniform domain, $N$ is large, and $E=0$ unless stated.

1. Find the free energy at fixed $p$, show that $T_0$ is the transition temperature, and find $p$ at $T=T_0/2$.
2. Expand the free energy to fourth order in $p$, keep the quartic coefficient at its value at $T_0$, and find the polarization that this theory predicts at $T_0/2$.
3. Explain the difference, and compare the two results at other temperatures.
4. Give both polarizations and well depths for $T_0=0.040$ eV, $\mu=0.20\ e\,\text{Å}$ and a volume $v=50\ \text{Å}^3$ per dipole.

## Solution

### 1. The full model

At fixed $p$ there are $N_\uparrow=N(1+p)/2$ dipoles up and $N_\downarrow=N(1-p)/2$ down. The number of such states is $W=N!/(N_\uparrow!\,N_\downarrow!)$. Stirling's formula, $\ln n!\simeq n\ln n-n$, gives

$$
\ln W\simeq N\ln N-N_\uparrow\ln N_\uparrow-N_\downarrow\ln N_\downarrow ,
$$

because the linear terms cancel through $N_\uparrow+N_\downarrow=N$. Writing $\ln N_\uparrow=\ln N+\ln\frac{1+p}{2}$, and likewise for $N_\downarrow$, cancels $\ln N$ as well. The energy per dipole at $E=0$ is $-T_0p^2/2$. Subtracting $T\ln W/N$ gives the free energy per dipole,

$$
f(p)=-\frac{T_0p^2}{2}+T\left[\frac{1+p}{2}\ln\frac{1+p}{2}+\frac{1-p}{2}\ln\frac{1-p}{2}\right].
$$

The statistical weight of a given $p$ is proportional to $e^{-Nf(p)/T}$, apart from factors that do not grow exponentially with $N$. For large $N$ it is concentrated at the minima of $f$. This is why mean-field theory becomes exact for this coupling.

The derivatives of the two entropy terms are $\frac12\ln\frac{1+p}{2}+\frac12$ and $-\frac12\ln\frac{1-p}{2}-\frac12$. Their sum is $\frac12\ln\frac{1+p}{1-p}=\operatorname{artanh}p$, so

$$
f'(p)=T\operatorname{artanh}p-T_0p .
$$

For $p>0$ this can be written

$$
f'(p)=Tp\left[\frac{\operatorname{artanh}p}{p}-\frac1t\right],\qquad
\frac{\operatorname{artanh}p}{p}=1+\frac{p^2}{3}+\frac{p^4}{5}+\cdots .
$$

The series has positive coefficients, so the ratio rises steadily from 1 at $p=0$ to infinity at $p=1$. If $t\ge1$, then $f'>0$ for all $p>0$ and the minimum is at $p=0$. If $t<1$, then $f'$ changes from negative to positive at one value of $p>0$, which is a minimum; $-p$ is its mirror image. The transition is therefore at $T_0$, and below it

$$
p=\tanh(p/t).
$$

At $t=1/2$ the root is $p=0.9575$. As a check, $\operatorname{artanh}0.9575=\frac12\ln(1.9575/0.0425)\approx1.915$, which is $2\times0.9575$.

A direct sum over all states of a finite system tests this value without assuming a mean field. At $E=0$ the average of $p$ vanishes by symmetry, so the root-mean-square value is used. It is 0.95733 for $N=1000$ and 0.95742 for $N=2000$. Removing the leading $1/N$ correction gives 0.95750.

### 2. The frozen quartic theory

Integrating the series for $f'$ term by term, with $f(0)=-T\ln2$, gives

$$
f(p)=-T\ln2+\frac{T-T_0}{2}p^2+\frac{T}{12}p^4+\frac{T}{30}p^6+\cdots .
$$

In this model the quadratic coefficient is linear in $T$ at all temperatures, so keeping it in that form costs nothing. The quartic coefficient is proportional to $T$. Setting it to $T_0/12$ and dropping the higher terms defines the frozen theory:

$$
f_F(p)=-T\ln2-\frac{T_0-T}{2}p^2+\frac{T_0}{12}p^4 .
$$

Its stationarity condition is

$$
-(T_0-T)p+\frac{T_0}{3}p^3=0 .
$$

Dividing by $T_0p$ for the nonzero solution gives

$$
p_F^2=3(1-t).
$$

At $t=1/2$, $p_F=\sqrt{3/2}=1.2247$. The prediction is 1.22 where the full model gives 0.96, an excess of 28% relative to the full value. It is also impossible for these dipoles, since $p=1$ already means that all of them point the same way. The polynomial contains no such limit. In the full free energy the limit comes from the entropy term, whose slope $T\operatorname{artanh}p$ diverges as $p\to1$.

### 3. Where the difference comes from

Freezing and truncation belong to the same approximation near $T_0$. Let $\varepsilon=1-t$. The quartic term is

$$
\frac{T}{12}p^4=\frac{T_0}{12}p^4-\frac{T_0\varepsilon}{12}p^4 .
$$

Since $p^2$ is of order $\varepsilon$, the last term is of order $\varepsilon^3$, as is the dropped term $Tp^6/30$. The terms that are kept are of order $\varepsilon^2$. At $t=1/2$ neither omission is small, and the two act in opposite directions.

**Truncation alone.** Keep the true quartic coefficient $T/12$ and drop the higher terms. Then $-(T_0-T)p+Tp^3/3=0$, so

$$
p^2=\frac{3(1-t)}{t},
$$

which gives $p=1.7321$ at $t=1/2$. The dropped terms in $f'$ are all positive for $p>0$ and oppose polarization. Without them the root moves up.

**Freezing alone.** Keep every term, but give all coefficients beyond the quadratic their values at $T_0$. The higher terms in $f'$ then sum to $T_0(\operatorname{artanh}p-p)$, and

$$
-(T_0-T)p+T_0(\operatorname{artanh}p-p)=0
\quad\Longrightarrow\quad
\operatorname{artanh}p=(2-t)p .
$$

At $t=1/2$ this gives $p=0.8586$, below the full value. Freezing has doubled each of these restoring terms, since $T_0=2T$.

The frozen quartic theory makes both changes. Starting from the full model, truncation takes $p$ from 0.9575 to 1.7321, and freezing then brings it back to 1.2247. The frozen result is thus closer to the full one than the result with the true quartic coefficient, because two errors partly cancel.

Restoring higher terms at the true temperature removes the truncation error, but slowly. The root is 1.2462 when terms up to $p^6$ are kept, 1.0275 up to $p^{12}$, 0.9612 up to $p^{42}$ and 0.9575 up to $p^{202}$. The reason is that $p^2\approx0.917$ at the solution, so successive terms of $\sum_n p^{2n}/(2n+1)$ shrink by little more than 8% each at high order.

### Other temperatures

| $T/T_0$ | full $p$ | frozen $p_F$ | excess relative to full $p$ |
|---:|---:|---:|---:|
| 0.95 | 0.3795 | 0.3873 | 2% |
| 0.90 | 0.5254 | 0.5477 | 4% |
| 0.80 | 0.7104 | 0.7746 | 9% |
| 0.6667 | 0.8586 | 1.0000 | 16% |
| 0.50 | 0.9575 | 1.2247 | 28% |

**Close to $T_0$.** The first rows follow from an expansion in $\varepsilon$. Put $p^2=3\varepsilon+c\,\varepsilon^2$ into $1+p^2/3+p^4/5+\cdots=1/t=1+\varepsilon+\varepsilon^2+\cdots$. The terms of order $\varepsilon$ agree. Those of order $\varepsilon^2$ require

$$
\frac c3+\frac95=1\quad\Longrightarrow\quad c=-\frac{12}{5}.
$$

Hence $p\simeq\sqrt{3\varepsilon}\,(1-\tfrac45\varepsilon)^{1/2}\simeq\sqrt{3\varepsilon}\,(1-\tfrac25\varepsilon)$, and

$$
\frac{p_F}{p}\simeq1+\frac25\varepsilon .
$$

With the true quartic coefficient, $p=\sqrt{3\varepsilon/(1-\varepsilon)}\simeq\sqrt{3\varepsilon}\,(1+\tfrac12\varepsilon)$, and the relative excess is $(\tfrac12+\tfrac25)\varepsilon=\tfrac9{10}\varepsilon$. At $\varepsilon=0.001$ the computed excesses divided by $\varepsilon$ are 0.4002 and 0.9008. Both theories therefore have the correct leading law, $p\simeq\sqrt{3\varepsilon}$, and freezing reduces the first-order relative error from $\tfrac9{10}\varepsilon$ to $\tfrac25\varepsilon$.

**The sign of the error.** The frozen theory overshoots throughout $0<t<1$. For $t\le2/3$ this is immediate, since $p_F\ge1$ while the full $p$ is below 1. For $2/3<t<1$, let $x=p_F^2=3(1-t)$, so that $0<x<1$ and $t=1-x/3$. Then

$$
\frac1t=\sum_{n=0}^{\infty}\frac{x^n}{3^n},\qquad
\frac{\operatorname{artanh}p_F}{p_F}=\sum_{n=0}^{\infty}\frac{x^n}{2n+1}.
$$

The terms with $n=0$ and $n=1$ are equal. For $n\ge2$, $3^n>2n+1$, so the second sum is larger. At $p_F$ the ratio $\operatorname{artanh}(p)/p$ thus exceeds the value $1/t$ that it has at the full solution. Since the ratio rises with $p$, $p_F>p$.

**Low temperature.** As $t\to0$, $p_F\to\sqrt3$. In the full model $p/t$ is large, and $\tanh u\simeq1-2e^{-2u}$ with $u\simeq1/t$ gives $p\simeq1-2e^{-2/t}$. The polarization saturates, with an exponentially small fraction of reversed dipoles. No adjustment of a constant quartic coefficient can reproduce this form.

### The choice of free energy matters

The result 1.2247 refers to the free energy at fixed polarization. With a field applied, the stationary points of $f-\mu Ep$ satisfy $\mu E=f'(p)$, so the slope of $f$ is $\mu$ times the field at which $p$ is stationary. Such a point is a local minimum only where $f''(p)=T/(1-p^2)-T_0$ is positive, that is, for $p^2>1-t$. Another function has the same stationary points at $E=0$:

$$
g(y)=\frac{T_0y^2}{2}-T\ln\!\left[2\cosh\frac{T_0y}{T}\right],\qquad
g'(y)=T_0\left[y-\tanh\frac{T_0y}{T}\right].
$$

Its slope is not $\mu E$, and its expansion differs. From $\ln\cosh u=u^2/2-u^4/12+\cdots$,

$$
g(y)=-T\ln2+\frac{T_0}{2}\left(1-\frac1t\right)y^2+\frac{T_0^4}{12T^3}y^4+\cdots .
$$

Freezing only the quartic coefficient here, at $T_0/12$, gives $y^2=3(1/t-1)$, which is 3 at $t=1/2$, so $y=1.7321$. If the quadratic coefficient is also linearized about $T_0$, using $1/t\simeq1+\varepsilon$, then $y^2=3\varepsilon$ and the earlier result returns. A statement about a frozen coefficient must therefore say which function is expanded.

### 4. Numbers for the example

The polarization is $P=\mu p/v$. Substituting $p=vP/\mu$ into $\mu E=(T-T_0)p+Tp^3/3+\cdots$, and dividing by $\mu$, gives $E=AP+BP^3+\cdots$. With $B$ frozen at $T_0$,

$$
A=\frac{(T-T_0)v}{\mu^2},\qquad B=\frac{T_0v^3}{3\mu^4}.
$$

At $T=0.020$ eV,

$$
A=\frac{(-0.020)(50)}{0.20^2}=-25\ \text{eV Å}/e^2,\qquad
B=\frac{(0.040)(50)^3}{3(0.20)^4}\approx1.042\times10^6\ \text{eV Å}^5/e^4 .
$$

The same coefficients follow from the computed response of the model to a weak field, where the temperature can be set exactly to $T_0$. In a measurement, $E/P^3$ gives $B$ only if the field is strong enough for the cubic term to outweigh the linear term left by a small error in temperature. At 0.048 eV the ratio $E/P$ is 10 eV Å$/e^2$. Linear extrapolation through zero at $T_0$ multiplies this by $(0.020-0.040)/(0.048-0.040)=-2.5$ and gives $A=-25$ eV Å$/e^2$. At $T_0$ the ratio $E/P^3$ gives $B=1.0418\times10^6$ eV Å$^5/e^4$. The frozen prediction is then

$$
P_F=\sqrt{-A/B}=\sqrt{\frac{25}{1.0418\times10^6}}\approx0.00490\ e/\text{Å}^2,
$$

or 7.85 µC/cm². The full model gives $P=0.9575\times0.00400=0.00383\ e/\text{Å}^2$, or 6.14 µC/cm². The saturation value, $\mu/v=0.00400\ e/\text{Å}^2$, lies between them. Coefficients determined correctly near the transition thus lead to an impossible polarization when used this far below it.

The well depth is the free energy gained per dipole by polarizing. In the frozen theory, inserting $p_F^2=3(1-t)$ gives

$$
f(0)-f_F(p_F)=T_0(1-t)^2\left(\frac32-\frac34\right)=\frac34T_0(1-t)^2 ,
$$

which is $0.75\times0.040\times0.25=0.0075$ eV. For the full model, the entropy bracket in $f$ equals $p\operatorname{artanh}p+\frac12\ln\frac{1-p^2}{4}$. At the minimum $T\operatorname{artanh}p=T_0p$, so

$$
f(0)-f(p)=-\frac{T_0p^2}{2}-\frac T2\ln(1-p^2).
$$

The two terms are $-0.01834$ eV and $+0.02487$ eV, and the depth is 0.00653 eV. The frozen theory overestimates it by about 15% relative to the full model, less than its 28% error in polarization.

These are round model parameters, not those of a particular crystal. In a uniformly polarized slab with its faces normal to the polarization, zero internal field requires compensated surface charge, for example by short-circuited electrodes. A real order–disorder ferroelectric can also have finite-range correlations, tunnelling between the two orientations and coupling to strain, none of which is included or sized here. The value 0.96 is therefore the reference for judging the truncation within this model, not a prediction for a material. The numerical output below gives the computed values.

## Values computed for the example and the checks

```
REDUCED POLARIZATION AT T = T0/2 (dimensionless)
full model, stationarity root       0.9575
explicit sum, N = 1000              0.95733
explicit sum, N = 2000              0.95742
explicit sums, 1/N term removed     0.95750
quartic, coefficient frozen at T0   1.2247
quartic, coefficient at true T      1.7321
all higher terms kept but frozen    0.8586
auxiliary functional, frozen p^4    1.7321
frozen quartic / full model         1.2791
TRUE-T EXPANSION: highest power kept, p (dimensionless)
   4   1.7321
   6   1.2462
  12   1.0275
  42   0.9612
 202   0.9575
T/T0, full p, frozen quartic p (dimensionless)
0.9500   0.3795   0.3873
0.9000   0.5254   0.5477
0.8000   0.7104   0.7746
0.6667   0.8586   1.0000
0.5000   0.9575   1.2247
NEAR T0: relative excess in p divided by 1-T/T0 (dimensionless)
evaluated at 1-T/T0                 0.0010
frozen quartic                      0.4002
unfrozen quartic                    0.9008
WORKED MODEL
transition thermal energy T0        0.040 eV
thermal energy T                    0.020 eV
dipole moment                       0.20 e angstrom
volume per dipole                   50.0 angstrom^3
probe field                         2.00e-07 V/angstrom
response measured above T0 at       0.048 eV
A measured above T0                 10.0000 eV angstrom/e^2
A extrapolated to T0/2              -25.0000 eV angstrom/e^2
B measured at T0                    1.0418e+06 eV angstrom^5/e^4
saturation polarization             0.004000 e/angstrom^2
full polarization                   0.003830 e/angstrom^2
frozen Landau polarization          0.004899 e/angstrom^2
full polarization converted         6.14 uC/cm^2
Landau polarization converted       7.85 uC/cm^2
full well depth per dipole          0.00653 eV
frozen Landau well depth per dipole 0.00750 eV
```
